# How an ionized reference reshapes a PAW dataset for calcium: a numerical check

```python
# RESULT UNDER TEST (calcium atom, spherical spin-unpolarized LDA, Hartree units)
# An ionized reference binds diffuse states through its attractive Coulomb tail.
# It contracts partial waves because the added attraction is deeper inside the
# atom than in the orbital tail.
# Errors of a PAW dataset in other configurations are of second order in the
# distance from its reference, both for the frozen core and for partial waves.
# Symbols: u = r * radial orbital, v = Kohn-Sham potential, rc = augmentation
# radius, L = u'(rc)/u(rc), phi / ps = all-electron / smooth partial waves,
# proj = projectors, W = quadrature weights, K = matrix of int u_i' u_j' dr.
# Method: two Gauss-Lobatto spectral elements, [0, rc] and [rc, rmax].
import numpy as np
from scipy.linalg import eigh
from scipy.special import roots_jacobi, eval_legendre
from scipy.constants import physical_constants

Z, rc, rmax = 20, 3.0, 60.0
n1, n2 = 48, 64
HA_MEV = 1000 * physical_constants["Hartree energy in eV"][0]


def lobatto(n):
    x = np.concatenate([[-1.0], np.sort(roots_jacobi(n - 1, 1, 1)[0]), [1.0]])
    p = eval_legendre(n, x)
    diff = x[:, None] - x[None, :] + np.eye(n + 1)
    d = p[:, None] / p[None, :] / diff
    np.fill_diagonal(d, 0.0)
    d[0, 0], d[-1, -1] = -n * (n + 1) / 4, n * (n + 1) / 4
    return x, 2 / (n * (n + 1) * p**2), d


x1, g1, D1 = lobatto(n1)
x2, g2, D2 = lobatto(n2)
h1, h2 = rc / 2, (rmax - rc) / 2
K1 = D1.T @ (g1[:, None] * D1) / h1
K2 = D2.T @ (g2[:, None] * D2) / h2
K_full = np.zeros((n1 + n2 + 1, n1 + n2 + 1))
K_full[:n1 + 1, :n1 + 1] += K1
K_full[n1:, n1:] += K2
W_full = np.zeros(n1 + n2 + 1)
W_full[:n1 + 1] += g1 * h1
W_full[n1:] += g2 * h2
r = np.concatenate([h1 * (x1 + 1), rc + h2 * (x2[1:] + 1)])[1:-1]
K, W, K_edge = K_full[1:-1, 1:-1], W_full[1:-1], K_full[1:-1, -1]
K_inverse = np.linalg.inv(K)
root_w = np.sqrt(W)
kinetic = K / 2 / root_w[:, None] / root_w[None, :]
w1, rs1 = g1[1:] * h1, r[:n1]          # weights and nodes inside the sphere


def spectrum(v, l, count):
    h = kinetic + np.diag(v + l * (l + 1) / (2 * r**2))
    e, c = eigh(h, subset_by_index=[0, count - 1])
    return e, c / root_w[:, None]


def level(v, n, l):
    e, u = spectrum(v, l, n - l)
    return e[-1], u[:, -1]


def lda(density):
    n = np.maximum(density, 1e-26)
    ex = -0.75 * (3 * n / np.pi) ** (1 / 3)
    rs = (3 / (4 * np.pi * n)) ** (1 / 3)
    s = np.sqrt(rs)
    a, a1 = 0.0310907, 0.21370
    b1, b2, b3, b4 = 7.5957, 3.5876, 1.6382, 0.49294
    q = 2 * a * (b1 * s + b2 * rs + b3 * s * rs + b4 * rs**2)
    dq = 2 * a * (b1 / (2 * s) + b2 + 1.5 * b3 * s + 2 * b4 * rs)
    logq = np.log1p(1 / q)
    ec = -2 * a * (1 + a1 * rs) * logq
    dec = -2 * a * a1 * logq + 2 * a * (1 + a1 * rs) * dq / (q * q + q)
    return ex + ec, 4 * ex / 3 + ec - rs * dec / 3


CORE = {(1, 0): 2, (2, 0): 2, (2, 1): 6, (3, 0): 2, (3, 1): 6}
NEON = [(1, 0), (2, 0), (2, 1)]


def scf(valence, start, frozen=None):
    """Self-consistent atom; frozen = core density and kinetic energy kept fixed."""
    shells = {**CORE, **valence}
    fixed = frozen["shells"] if frozen else []
    base_rho = frozen["rho"] if frozen else np.zeros_like(r)
    active = {s: f for s, f in shells.items() if s not in fixed}
    electrons = sum(shells.values())
    hxc, old_x, old_f = start.copy(), [], []
    converged = False
    for _ in range(250):
        v = -Z / r + hxc
        orbitals = {}
        for l in sorted({k for _, k in active}):
            members = [n for n, k in active if k == l]
            e, u = spectrum(v, l, max(members) - l)
            for n in members:
                orbitals[(n, l)] = (e[n - l - 1], u[:, n - l - 1])
        rho = base_rho.copy()
        for s, f in active.items():
            rho = rho + f * orbitals[s][1] ** 2
        v_h = K_inverse @ (W * rho / r - K_edge * electrons) / r
        e_xc, v_xc = lda(rho / (4 * np.pi * r**2))
        res = v_h + v_xc - hxc
        if np.max(np.abs(res)) < 1e-8:
            converged = True
            break
        old_x, old_f = (old_x + [hxc])[-6:], (old_f + [res])[-6:]
        new = hxc + 0.4 * res
        if len(old_f) > 1:
            df = np.array([res - f for f in old_f[:-1]]).T
            dx = np.array([hxc - x for x in old_x[:-1]]).T
            c = np.linalg.lstsq(df * root_w[:, None], res * root_w, rcond=1e-10)[0]
            new = new - (dx + 0.4 * df) @ c
        hxc = new
    assert converged, "self-consistency not reached"
    kin = frozen["kin"] if frozen else 0.0
    for s, f in active.items():
        e, u = orbitals[s]
        kin += f * (e - np.sum(W * v * u**2))
    energy = kin + np.sum(W * rho * (-Z / r + v_h / 2 + e_xc))
    return dict(E=energy, v=v, hxc=hxc, orbitals=orbitals)


def freeze(atom, shells):
    rho, kin = np.zeros_like(r), 0.0
    for s in shells:
        e, u = atom["orbitals"][s]
        rho = rho + CORE[s] * u**2
        kin += CORE[s] * (e - np.sum(W * atom["v"] * u**2))
    return dict(shells=list(shells), rho=rho, kin=kin)


# ---------- all-electron configurations ----------
configs = {"Ca 4s2": {(4, 0): 2}, "Ca 4s1 3d1": {(4, 0): 1, (3, 2): 1},
           "Ca+ 4s1": {(4, 0): 1}, "Ca+ 3d1": {(3, 2): 1}, "Ca2+": {}}
refs = ["Ca 4s2", "Ca+ 4s1", "Ca2+"]
guess = (Z - 1) * (1 - 1 / (1 + 1.6 * r) ** 2) / r
atoms = {}
for name, val in configs.items():
    atoms[name] = scf(val, guess)
    if name == "Ca 4s2":
        guess = atoms[name]["hxc"]
neutral = atoms["Ca 4s2"]
print(f"rc = {rc:.1f} bohr, box radius = {rmax:.0f} bohr, Z = {Z}")
print(f"E(Ca 4s2) = {neutral['E']:.5f} Ha; others relative to it, Ha:")
print("  " + ", ".join(f"{k} {a['E'] - neutral['E']:.5f}"
                      for k, a in atoms.items() if k != "Ca 4s2"))

# ---------- binding and contraction ----------
print("Levels in Ha (positive = unbound box level) and mean radii in bohr:")
lev = {}
for name in refs:
    v = atoms[name]["v"]
    lev[name] = {t: level(v, n, l) for t, n, l in
                 [("4s", 4, 0), ("4p", 4, 1), ("3d", 3, 2), ("4d", 4, 2), ("4f", 4, 3)]}
    print(f" {name}: " + ", ".join(f"{t} {x[0]:.4f}" for t, x in lev[name].items()))
    print("   <r>: " + ", ".join(f"{t} {np.sum(W * r * lev[name][t][1]**2):.3f}"
                                for t in ["4s", "4p", "3d"]))
assert lev["Ca 4s2"]["4f"][0] > 0
for name, charge in [("Ca+ 4s1", 1), ("Ca2+", 2)]:
    hydrogenic = -charge**2 / 32
    print(f" hydrogenic 4f level for charge {charge}: {hydrogenic:.5f} Ha")
    assert 0.98 < lev[name]["4f"][0] / hydrogenic < 1.35


def slope_at_rc(u):
    return D1[-1, 1:] @ u[:n1] / h1 / u[n1 - 1]


def wave_with_slope(v, l, log_slope):
    """Lowest wave inside the sphere having the given logarithmic derivative."""
    m = K1[1:, 1:] / 2 + np.diag(w1 * (v[:n1] + l * (l + 1) / (2 * rs1**2)))
    m[-1, -1] -= log_slope / 2
    e, c = eigh(m, np.diag(w1))
    return e[0], c[:, 0]


def mismatch(a, b):
    return 1 - np.sum(w1 * a * b)**2 / np.sum(w1 * a * a) / np.sum(w1 * b * b)


ea, ua = lev["Ca 4s2"]["3d"]
La = slope_at_rc(ua)
ra = np.sum(W * r * ua**2)
print(f"3d in Ca 4s2: L = {La:.4f} /bohr, charge inside rc = {np.sum(w1*ua[:n1]**2):.4f}")
for name in refs[1:]:
    dv = atoms[name]["v"] - neutral["v"]
    for t in ["4s", "3d"]:
        e0, u0 = lev["Ca 4s2"][t]
        e1, u1 = lev[name][t]
        shift = np.sum(W * u0 * dv * u1) / np.sum(W * u0 * u1)
        assert abs(shift - (e1 - e0)) < 1e-7
    eb, ub = lev[name]["3d"]
    Lb, rb = slope_at_rc(ub), np.sum(W * r * ub**2)
    pair = w1 * ua[:n1] * ub[:n1] / (ua[n1 - 1] * ub[n1 - 1])
    change = 2 * np.sum(pair * (dv[:n1] - (eb - ea)))
    assert abs(change - (Lb - La)) < 1e-6
    assert Lb < La and rb < ra
    mean_dv = np.sum(pair * dv[:n1]) / np.sum(pair)
    flat = dv.copy()
    flat[:n1] = dv[n1 - 1]
    uf = level(neutral["v"] + flat, 3, 2)[1]
    rf = np.sum(W * r * uf**2)
    assert rf < ra
    em, um = wave_with_slope(neutral["v"], 2, Lb)
    miss0, miss1 = mismatch(ua[:n1], ub[:n1]), mismatch(um, ub[:n1])
    print(f"3d in {name}: L = {Lb:.4f} /bohr, charge inside rc = "
          f"{np.sum(w1*ub[:n1]**2):.4f}")
    print(f"  level shift {eb-ea:.4f} Ha, mean potential shift inside rc {mean_dv:.4f} Ha")
    print(f"  <r> with potential change flattened inside rc: {rf:.3f} bohr")
    print(f"  neutral wave with same L: energy raised by {em-ea:.4f} Ha")
    print(f"  1-overlap^2 inside rc: bound {miss0:.2e}, same-L {miss1:.2e}")
    assert miss1 < miss0

# ---------- frozen-core errors of total energies ----------
# Valence orbitals are not kept orthogonal to the frozen core here, as they would
# be in a PAW dataset; this slightly changes some of the errors.
short = ", ".join(configs)
print("Target order in all tables: " + short)
worst_core = {}
for label, shells in [("argon", list(CORE)), ("neon", NEON)]:
    print(f"Frozen {label} core, total-energy error in mHa:")
    for ref in refs:
        core = freeze(atoms[ref], shells)
        err = {t: 1000 * (scf(configs[t], atoms[t]["hxc"], core)["E"] - atoms[t]["E"])
               for t in configs}
        assert abs(err[ref]) < 1e-3
        worst = max(abs(x) for x in err.values())
        worst_core[label, ref] = worst
        print(f" ref {ref}: " + ", ".join(f"{x:.4f}" for x in err.values()))
        if label == "argon":
            promo = err["Ca 4s1 3d1"] - err["Ca 4s2"]
            print(f"   4s->3d promotion error {promo:.4f} mHa; worst {worst:.4f} mHa"
                  f" = {worst*HA_MEV/1000:.2f} meV")
for ref in refs:
    assert worst_core["neon", ref] < worst_core["argon", ref]

core = freeze(neutral, list(CORE))
path, path_err = {}, {}
for x in [0.1, 0.2]:
    val = {(4, 0): 2 - x, (3, 2): x}
    path[x] = scf(val, neutral["hxc"])
    path_err[x] = scf(val, path[x]["hxc"], core)["E"] - path[x]["E"]
ratio = path_err[0.2] / path_err[0.1]
print(f"Frozen-core error ratio, 0.2 to 0.1 electron moved 4s->3d: {ratio:.3f}")
assert 3.3 < ratio < 4.7
janak = path[0.1]["orbitals"][(3, 2)][0] - path[0.1]["orbitals"][(4, 0)][0]
assert abs((path[0.2]["E"] - neutral["E"]) / 0.2 - janak) < 2e-3


# ---------- PAW partial-wave errors of the 3d level ----------
def smooth_potential(v):
    rv = np.concatenate([[-Z], rs1 * v[:n1]])
    dv = (D1[-1] @ rv / h1 - v[n1 - 1]) / rc
    out = v.copy()
    out[:n1] = v[n1 - 1] + dv / (2 * rc) * (rs1**2 - rc**2)
    return out


def make_dataset(v, l, energies):
    vs = smooth_potential(v)
    phi, ps, chi = [], [], []
    powers = l + 1 + 2 * np.arange(3)
    for e in energies:
        m = K1[1:, 1:] / 2 + np.diag(w1 * (v[:n1] + l * (l + 1) / (2 * rs1**2) - e))
        u = np.ones(n1)
        u[:-1] = np.linalg.solve(m[:-1, :-1], -m[:-1, -1])
        second = 2 * (v[n1 - 1] + l * (l + 1) / (2 * rc**2) - e)
        a = np.linalg.solve(np.array([np.ones(3), powers, powers * (powers - 1)]),
                            [1, slope_at_rc(u) * rc, second * rc**2])
        y = rs1 / rc
        f = sum(c * y**p for c, p in zip(a, powers))
        tf = sum(-0.5 * c * (p * (p - 1) - l * (l + 1)) * y**(p - 2.0) / rc**2
                 for c, p in zip(a, powers))
        phi.append(u)
        ps.append(f)
        chi.append(tf + (vs[:n1] - e) * f)
    phi, ps, chi = np.array(phi), np.array(ps), np.array(chi)
    proj = np.linalg.inv((ps * w1) @ chi.T).T @ chi
    return dict(l=l, e=np.array(energies)[:, None], v=v, vs=vs,
                phi=phi, ps=ps, chi=chi, proj=proj)


def paw_matrices(d, v):
    vs = smooth_potential(v)
    dv, dvs = (v - d["v"])[:n1], (vs - d["vs"])[:n1]
    strength = (d["phi"] * w1) @ (d["phi"] * (d["e"] + dv)).T
    strength -= (d["ps"] * w1) @ (d["chi"] + (d["e"] + dvs) * d["ps"]).T
    strength = (strength + strength.T) / 2
    q = (d["phi"] * w1) @ d["phi"].T - (d["ps"] * w1) @ d["ps"].T
    p = np.zeros((len(q), len(r)))
    p[:, :n1] = d["proj"] * w1
    l = d["l"]
    h = K / 2 + np.diag(W * (vs + l * (l + 1) / (2 * r**2))) + p.T @ strength @ p
    return h, np.diag(W) + p.T @ q @ p


def paw_error(d, v):
    """PAW minus all-electron 3d eigenvalue in the same potential v."""
    exact, u = level(v, 3, 2)
    h, s = paw_matrices(d, v)
    psi, e = u / u[n1 - 1], exact
    psi[:n1] = d["ps"][0]
    for _ in range(10):
        psi = np.linalg.solve(h - e * s, s @ psi)
        psi /= np.max(np.abs(psi))
        new = (psi @ h @ psi) / (psi @ s @ psi)
        done = abs(new - e) < 1e-11
        e = new
        if done:
            break
    return e - exact


worst_wave = {}
for waves in [1, 2]:
    print(f"PAW 3d eigenvalue error in mHa, {waves} partial wave(s):")
    for ref in refs:
        e3d = lev[ref]["3d"][0]
        data = make_dataset(atoms[ref]["v"], 2, [e3d, e3d + 1.0][:waves])
        err = [1000 * paw_error(data, atoms[t]["v"]) for t in configs]
        h, s = paw_matrices(data, atoms[ref]["v"])
        scale = root_w[:, None] * root_w[None, :]
        s_min = np.linalg.eigvalsh(s / scale)[0]
        below = int(np.sum(np.linalg.eigvalsh((h - (e3d - 1e-5) * s) / scale) < 0))
        worst_wave[waves, ref] = max(abs(x) for x in err)
        print(f" ref {ref}: " + ", ".join(f"{x:.4f}" for x in err))
        print(f"   smallest overlap eigenvalue {s_min:.3f}, levels below 3d: {below}")
        assert abs(err[list(configs).index(ref)]) < 1e-4
        if waves == 1:
            assert s_min > 0 and below == 0
for ref in refs:
    assert worst_wave[2, ref] < worst_wave[1, ref]

ion = atoms["Ca+ 4s1"]["v"]
data = make_dataset(ion, 2, [lev["Ca+ 4s1"]["3d"][0]])
small, large = [paw_error(data, ion + x * (neutral["v"] - ion)) for x in (0.05, 0.1)]
print(f"PAW error ratio on doubling a small potential change: {large/small:.3f}")
assert 3.4 < large / small < 4.6
print("checks complete")
```

It prints:

```
rc = 3.0 bohr, box radius = 60 bohr, Z = 20
E(Ca 4s2) = -675.73530 Ha; others relative to it, Ha:
  Ca 4s1 3d1 0.07857, Ca+ 4s1 0.23640, Ca+ 3d1 0.28067, Ca2+ 0.67355
Levels in Ha (positive = unbound box level) and mean radii in bohr:
 Ca 4s2: 4s -0.1415, 4p -0.0535, 3d -0.0830, 4d 0.0045, 4f 0.0068
   <r>: 4s 3.989, 4p 5.336, 3d 2.282
 Ca+ 4s1: 4s -0.3356, 4p -0.2232, 3d -0.3201, 4d -0.0886, 4f -0.0388
   <r>: 4s 3.576, 4p 4.346, 3d 1.945
 Ca2+: 4s -0.5267, 4p -0.3855, 3d -0.5967, 4d -0.2080, 4f -0.1317
   <r>: 4s 3.202, 4p 3.776, 3d 1.709
 hydrogenic 4f level for charge 1: -0.03125 Ha
 hydrogenic 4f level for charge 2: -0.12500 Ha
3d in Ca 4s2: L = -0.3252 /bohr, charge inside rc = 0.7604
3d in Ca+ 4s1: L = -0.4475 /bohr, charge inside rc = 0.8480
  level shift -0.2371 Ha, mean potential shift inside rc -0.2493 Ha
  <r> with potential change flattened inside rc: 2.051 bohr
  neutral wave with same L: energy raised by 0.0125 Ha
  1-overlap^2 inside rc: bound 1.15e-03, same-L 8.71e-05
3d in Ca2+: L = -0.6419 /bohr, charge inside rc = 0.9164
  level shift -0.5137 Ha, mean potential shift inside rc -0.5406 Ha
  <r> with potential change flattened inside rc: 1.905 bohr
  neutral wave with same L: energy raised by 0.0288 Ha
  1-overlap^2 inside rc: bound 7.11e-03, same-L 7.39e-04
Target order in all tables: Ca 4s2, Ca 4s1 3d1, Ca+ 4s1, Ca+ 3d1, Ca2+
Frozen argon core, total-energy error in mHa:
 ref Ca 4s2: 0.0000, 3.3750, 0.3630, 4.5535, 3.6130
   4s->3d promotion error 3.3750 mHa; worst 4.5535 mHa = 123.91 meV
 ref Ca+ 4s1: 0.3524, 5.5390, 0.0000, 6.8917, 1.6502
   4s->3d promotion error 5.1866 mHa; worst 6.8917 mHa = 187.53 meV
 ref Ca2+: 3.3546, 12.0746, 1.5771, 13.8462, 0.0000
   4s->3d promotion error 8.7200 mHa; worst 13.8462 mHa = 376.77 meV
Frozen neon core, total-energy error in mHa:
 ref Ca 4s2: 0.0000, 0.0149, 0.0002, 0.0290, 0.0019
 ref Ca+ 4s1: 0.0002, 0.0122, 0.0000, 0.0249, 0.0008
 ref Ca2+: 0.0019, 0.0083, 0.0008, 0.0187, 0.0000
Frozen-core error ratio, 0.2 to 0.1 electron moved 4s->3d: 3.644
PAW 3d eigenvalue error in mHa, 1 partial wave(s):
 ref Ca 4s2: -0.0000, 1.9657, 0.7140, 0.9364, 5.0039
   smallest overlap eigenvalue 1.000, levels below 3d: 0
 ref Ca+ 4s1: 0.6479, 4.5213, -0.0000, 3.2024, 1.8293
   smallest overlap eigenvalue 1.000, levels below 3d: 0
 ref Ca2+: 4.2101, 10.4804, 1.6920, 9.3007, -0.0000
   smallest overlap eigenvalue 1.000, levels below 3d: 0
PAW 3d eigenvalue error in mHa, 2 partial wave(s):
 ref Ca 4s2: -0.0000, 0.1193, 0.1387, 0.0083, 0.8353
   smallest overlap eigenvalue 0.924, levels below 3d: 0
 ref Ca+ 4s1: 0.1308, 0.4559, -0.0000, 0.0694, 0.2932
   smallest overlap eigenvalue 0.927, levels below 3d: 0
 ref Ca2+: 0.7786, 1.3147, 0.2893, 0.6305, -0.0000
   smallest overlap eigenvalue 0.934, levels below 3d: 0
PAW error ratio on doubling a small potential change: 4.128
checks complete
```
